# Supercell equivalence and folding: a program that tests the result

```python
# Result under test (Hartree atomic units): a Kohn-Sham plane-wave calculation on the grid
# k = sum_i (n_i+s_i) b_i/N_i of the primitive cell equals the calculation in the supercell
# A_i = N_i a_i at the single point K = sum_i s_i B_i, B_i = b_i/N_i: same plane waves,
# spectrum, Fermi level mu, density and energy terms per primitive cell, provided the
# density keeps primitive periodicity, one mu fixes occupations, meshes are commensurate.
# One general code ks() is run on both cells; it knows nothing about folding.
# Ion = (Z, sigma, D, rp, tau): Gaussian charge Z of width sigma at tau, plus a projector
# D|beta><beta| with normalised Gaussian beta of width rp. F = E - TS, Fermi-Dirac at kT.
import itertools
from fractions import Fraction
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit, xlogy
from scipy.constants import physical_constants
from pyscf.dft import libxc
HA_EV = physical_constants['Hartree energy in eV'][0]
XC, ECUT, PI = 'LDA_X,LDA_C_PW', 2.5, np.pi
TERMS = ['kinetic', 'nonlocal', 'local', 'Hartree', 'xc', 'ion-ion', '-TS']

def recip(a): return 2*PI*np.linalg.inv(a).T
def mesh_ints(mesh):
    ax = [np.rint(np.fft.fftfreq(m)*m).astype(int) for m in mesh]
    return np.stack(np.meshgrid(*ax, indexing='ij'), -1).reshape(-1, 3)
def flat(idx, mesh): return np.ravel_multi_index(tuple(np.moveaxis(idx % np.array(mesh), -1, 0)), mesh)
def to_real(fG, mesh): return (np.fft.ifftn(fG.reshape(mesh))*np.prod(mesh)).real
def xc(n):
    n = np.maximum(n.reshape(len(n), -1), 1e-14)
    if len(n) == 1:
        e, v = libxc.eval_xc(XC, n[0], spin=0, deriv=1)[:2]
        return e*n[0], np.asarray(v[0]).reshape(1, -1)
    e, v = libxc.eval_xc(XC, (n[0], n[1]), spin=1, deriv=1)[:2]
    return e*n.sum(0), np.asarray(v[0]).reshape(-1, 2).T
def gaussians(a, mesh, taus, w):
    G = mesh_ints(mesh) @ recip(a)
    return sum(np.exp(-(G**2).sum(1)*w*w/2 - 1j*G @ t) for t in taus)/abs(np.linalg.det(a))

def ks(a, ions, kfrac, mesh, kT, n0, tol):
    b, vol, npt, ns = recip(a), abs(np.linalg.det(a)), int(np.prod(mesh)), len(n0)
    occ, w, ne = 2/ns, 1/len(kfrac), sum(i[0] for i in ions)
    G2 = ((mesh_ints(mesh) @ b)**2).sum(1)
    coul = np.where(G2 > 0, 4*PI/np.where(G2 > 0, G2, 1), 0)
    rion = sum(i[0]*gaussians(a, mesh, [i[4]], i[1]) for i in ions)
    box = np.stack(np.meshgrid(*[np.arange(-m, m+1) for m in mesh], indexing='ij'), -1).reshape(-1, 3)
    idx, qs, dif, kin, vnl = [], [], [], [], []
    for k in kfrac:
        q = (box + k) @ b
        keep = (q**2).sum(1)/2 <= ECUT
        g, q = box[keep], q[keep]
        d = g[:, None] - g[None]
        assert np.all(2*np.abs(d).max((0, 1)) < np.array(mesh))   # no aliasing of the density
        q2 = (q**2).sum(1)
        V = np.zeros((len(g), len(g)), complex)
        for Z, sg, D, rp, t in ions:
            if D:
                p = (4*PI*rp*rp)**.75*np.exp(-q2*rp*rp/2 - 1j*q @ t)/np.sqrt(vol)
                V += D*np.outer(p, p.conj())
        idx.append(g); qs.append(q); dif.append(flat(d, mesh)); kin.append(q2/2); vnl.append(V)
    x, X, R = n0.reshape(ns, -1).copy(), [], []
    for it in range(1, 151):
        nG = np.fft.fftn(x.sum(0).reshape(mesh)).ravel()/npt
        vx = xc(x)[1]
        H, eig, vec = [], [], []
        for sp in range(ns):
            VG = coul*(nG - rion) + np.fft.fftn(vx[sp].reshape(mesh)).ravel()/npt
            for j in range(len(kfrac)):
                h = VG[dif[j]] + vnl[j] + np.diag(kin[j])
                e, c = np.linalg.eigh(h)
                H.append(h); eig.append(e); vec.append(c)
        al = np.concatenate(eig)
        mu = brentq(lambda m: occ*w*expit((m-al)/kT).sum() - ne, al.min()-1, al.max()+1, xtol=1e-14)
        f = [expit((mu-e)/kT) for e in eig]
        oG, ek, en = np.zeros((ns, npt), complex), 0., 0.
        for i, c in enumerate(vec):
            sp, j = divmod(i, len(kfrac))
            P = occ*w*(c*f[i]) @ c.conj().T
            oG[sp] += (np.bincount(dif[j].ravel(), P.real.ravel(), npt)
                       + 1j*np.bincount(dif[j].ravel(), P.imag.ravel(), npt))/vol
            ek += (np.diag(P).real*kin[j]).sum(); en += (P*vnl[j].conj()).sum().real
        out = np.array([to_real(o, mesh).ravel() for o in oG])
        r = out - x
        if np.abs(r).sum()*vol/npt/ne < tol: break
        X, R = (X + [x.ravel()])[-9:], (R + [r.ravel()])[-9:]     # Anderson mixing
        new = x.ravel() + 0.5*r.ravel()
        if len(X) > 1:
            dX, dR = np.diff(X, axis=0).T, np.diff(R, axis=0).T
            new = new - (dX + 0.5*dR) @ np.linalg.lstsq(dR, r.ravel(), rcond=1e-12)[0]
        x = new.reshape(ns, -1)
    else:
        raise AssertionError('no self-consistency')
    tG, (ex, vo), fa = oG.sum(0), xc(out), np.concatenate(f)
    E = np.array([ek, en, -vol*(coul*(tG.conj()*rion).real).sum(), vol/2*(coul*abs(tG)**2).sum(),
                  ex.sum()*vol/npt,
                  vol/2*(coul*abs(rion)**2).sum() - sum(i[0]**2/(2*np.sqrt(PI)*i[1]) for i in ions),
                  kT*occ*w*(xlogy(fa, fa) + xlogy(1-fa, 1-fa)).sum()])
    if np.isfinite(tol):   # band sum equals the trace rebuilt from the energy terms
        assert abs(occ*w*(fa*al).sum() - (E[:3].sum() + 2*E[3] + (vo*out).sum()*vol/npt)) < 100*tol*ne
    return dict(E=E, F=E.sum(), mu=mu, n=out.reshape((ns,)+mesh), nG=oG.reshape((ns,)+mesh), it=it,
                idx=idx, q=qs, H=H, eig=eig, vec=vec, f=f, rion=rion.reshape(mesh), dif=dif,
                vol=vol, mesh=mesh, b=b, k=np.array(kfrac))

def grid(N, s): return [(np.array(n) + s)/np.array(N) for n in itertools.product(*map(range, N))]
def supercell(a, ions, N):
    return a*np.array(N)[:, None], [i[:4] + (i[4] + np.array(n) @ a,)
                                    for n in itertools.product(*map(range, N)) for i in ions]
def nonperiodic(fG, N):
    c = fG.copy(); c[::N[0], ::N[1], ::N[2]] = 0
    return np.abs(c).max()
def exchange(r):   # Fock energy per cell of the run: erfc (omega=0.3) and bare without q=0
    mesh, npt, u, fs = r['mesh'], int(np.prod(r['mesh'])), [], []
    for g, c, f in zip(r['idx'], r['vec'], r['f']):
        s_ = f > 1e-8
        arr = np.zeros((s_.sum(), npt), complex); arr[:, flat(g, mesh)] = c[:, s_].T
        u.append(np.fft.ifftn(arr.reshape((-1,)+mesh), axes=(1, 2, 3))*npt/np.sqrt(r['vol'])); fs.append(f[s_])
    ints, res = mesh_ints(mesh), np.zeros(2)
    for i, j in itertools.product(range(len(u)), repeat=2):
        q2 = (((ints + r['k'][j] - r['k'][i]) @ r['b'])**2).sum(1)
        z = q2 < 1e-12; qq = np.where(z, 1, q2)
        v = np.array([np.where(z, PI/0.09, -4*PI*np.expm1(-qq/0.36)/qq), np.where(z, 0, 4*PI/qq)])
        for fn, un in zip(fs[i], u[i]):
            if len(fs[j]):
                p = np.fft.fftn(un.conj()*u[j], axes=(1, 2, 3)).reshape(-1, npt)/npt
                res -= fn*r['vol']*(v @ (fs[j] @ abs(p)**2))
    return res/len(u)**2
def exc_on(r, mesh):   # xc energy with the exact density sampled on another mesh
    c = np.zeros(int(np.prod(mesh)), complex)
    np.add.at(c, flat(mesh_ints(r['mesh']), mesh), r['nG'][0].ravel())
    return xc(to_real(c, mesh)[None])[0].mean()*r['vol']
def band_fill(p, s_, nb):
    gap = min(e[nb] for e in p['eig']) - max(e[nb-1] for e in p['eig'])
    d = sum(e[:nb].sum() for e in p['eig']) - s_['eig'][0][:nb*len(p['eig'])].sum()
    assert (abs(d) < 1e-6) if gap > 0 else (d > -gap - 1e-6)
    return gap, d

# ---- model I: triclinic metal
a = np.array([[4.6, 0, 0], [0.8, 4.4, 0], [0.5, 0.6, 5.0]])
ions = [(2, 0.8, 0.6, 0.7, np.array([.1, .2, .15]) @ a), (1, 0.8, 0.0, 0.7, np.array([.6, .55, .7]) @ a)]
N, s, M, kT, NC = (3, 2, 2), np.array([.3, .5, .15]), (10, 10, 10), 0.02, 12
flat0 = np.full((1,)+M, 3/abs(np.linalg.det(a)))
P = ks(a, ions, grid(N, s), M, kT, flat0, 1e-10)
A, sions = supercell(a, ions, N); MS = tuple(int(x*y) for x, y in zip(N, M))
x1, x2, x3 = np.meshgrid(*[np.arange(m)/m for m in MS], indexing='ij')
start = flat0.flat[0]*(1 + .3*np.cos(2*PI*x1) + .2*np.sin(2*PI*(x2+x3)))[None]
S = ks(A, sions, [s], MS, kT, start, 1e-10)
fr = np.concatenate(P['q']) @ np.linalg.inv(S['b']) - s
assert np.abs(fr - np.rint(fr)).max() < 1e-10
setP = [tuple(v) for v in np.rint(fr).astype(int)]
assert len(set(setP)) == len(setP) and set(setP) == set(map(tuple, S['idx'][0]))
assert nonperiodic(S['rion'], N) < 1e-14
assert np.abs(S['rion'][::3, ::2, ::2] - P['rion']).max() < 1e-14
pos = {tuple(v): i for i, v in enumerate(S['idx'][0])}
order = [pos[t] for t in setP]
Hs = S['H'][0][np.ix_(order, order)].copy(); o, dblock = 0, 0
for h in P['H']:
    sl = slice(o, o+len(h)); dblock = max(dblock, np.abs(Hs[sl, sl]-h).max()); Hs[sl, sl] = 0; o += len(h)
doff = np.abs(Hs).max()
deig = np.abs(np.sort(np.concatenate(P['eig'])) - S['eig'][0]).max()
dn = np.abs(np.tile(P['n'], (1,)+N) - S['n']).max()
np0, np1 = nonperiodic(np.fft.fftn(start[0])/start.size, N), nonperiodic(S['nG'][0], N)
assert max(dblock, doff, deig, abs(P['mu']-S['mu'])) < 1e-8 and dn < 1e-9 and np1 < 1e-10 and np0 > 1e-3
assert np.abs(P['E'] - S['E']/NC).max() < 1e-8
print('Model I: a1,a2,a3 =', a.tolist(), 'bohr')
print('ions Z=2 at (.1,.2,.15), Z=1 at (.6,.55,.7); sigma 0.8 bohr; D 0.6 Ha, rp 0.7 bohr on Z=2')
print(f'Ecut {ECUT} Ha, kT {kT} Ha, grid {N}, s {s.tolist()}, meshes {M} {MS}')
print(f"volumes {P['vol']:.2f} and {S['vol']:.2f} bohr^3; K = {np.round(s @ S['b'], 5).tolist()} 1/bohr")
print('plane waves per k:', [len(g) for g in P['idx']], 'sum', len(setP), 'supercell', len(order))
print(f"SCF iterations grid {P['it']}, supercell {S['it']}")
print(f'max nonperiodic n(Q): start {np0:.2e}, converged {np1:.1e} 1/bohr^3')
print(f'H: block difference {dblock:.1e}, off-block {doff:.1e}, eigenvalues {deig:.1e} Ha')
print(f"mu grid {P['mu']:.9f}, supercell {S['mu']:.9f} Ha; max density diff {dn:.1e} 1/bohr^3")
print('lowest 4 levels (Ha):', np.round(S['eig'][0][:4], 6).tolist())
for t, p_, s_ in zip(TERMS, P['E'], S['E']):
    print(f'{t:9s} grid {p_:.9f}  supercell {s_:.8f}  /12 {s_/NC:.9f} Ha')
print(f"F grid {P['F']:.9f}, supercell {S['F']:.8f}, /12 {S['F']/NC:.9f} Ha = {S['F']/NC*HA_EV:.6f} eV")
xp, xs = exchange(P), exchange(S)/NC
assert np.abs(xp - xs).max() < 1e-7
print(f'Fock erfc(omega 0.3/bohr): grid {xp[0]:.8f}, supercell/12 {xs[0]:.8f} Ha')
print(f'Fock bare, q=0 dropped: grid {xp[1]:.8f}, supercell/12 {xs[1]:.8f} Ha')
for name, sh in [('s+(1,0,-1)', s + np.array([1, 0, -1])), ('-s', -s)]:
    Q = ks(a, ions, grid(N, sh), M, kT, flat0, 1e-10)
    assert abs(Q['F'] - S['F']/NC) < 1e-8 and np.abs(Q['n'] - P['n']).max() < 1e-9
    print(f"F grid with shift {name}: {Q['F']:.9f} Ha")
W = ks(a, ions, grid(N, s*np.array(N)), M, kT, flat0, 1e-10)
assert abs(W['F'] - S['F']/NC) > 1e-5
print(f"F grid shifted by s in units of b: {W['F']:.9f} Ha, minus supercell/12 {W['F']-S['F']/NC:.6f} Ha")
e4, e12, e11 = exc_on(P, (4, 4, 4)), exc_on(S, (12, 8, 8))/NC, exc_on(S, (11, 7, 7))/NC
assert abs(e4 - e12) < 1e-8 and abs(e4 - e11) > 1e-7
print(f'Exc per cell, mesh 4,4,4: {e4:.8f}; 12,8,8: {e12:.8f}; 11,7,7: {e11:.8f} Ha')
for n_ in range(1, 9):
    assert {Fraction(2*r-n_-1, 2*n_) % 1 for r in range(1, n_+1)} == \
           {(j + Fraction((n_+1) % 2, 2))/n_ for j in range(n_)}
fills = [band_fill(P, S, nb) for nb in (1, 2, 3, 4)]
for nb, (g_, d_) in zip((1, 2, 3, 4), fills):
    print(f'{nb} bands per k: gap on grid {g_:.5f} Ha, band sum minus global filling {d_:.6f} Ha')

# ---- model II: one electron per cell, doubling along a1
c, N2, M2, MS2, kT2 = np.diag([7., 8., 8.]), (2, 1, 1), (12, 12, 12), (24, 12, 12), 0.005
ion = [(1, 0.6, 0.0, 0.7, np.zeros(3))]
C, cion = supercell(c, ion, N2); s2 = np.array([0, .25, .25])
g1 = to_real(gaussians(c, M2, [ion[0][4]], 1.3), M2)
gA, gB = [to_real(gaussians(C, MS2, [i[4]], 1.3), MS2) for i in cion]
NMp = ks(c, ion, grid(N2, s2), M2, kT2, g1[None], 1e-8)
NMs = ks(C, cion, [s2], MS2, kT2, (gA+gB)[None], 1e-8)
FMp = ks(c, ion, grid(N2, s2), M2, kT2, np.array([g1, 0*g1]), 1e-8)
FMs = ks(C, cion, [s2], MS2, kT2, np.array([gA+gB, 0*gA]), 1e-8)
AF = ks(C, cion, [s2], MS2, kT2, np.array([gA, gB]), 1e-8)
assert abs(NMp['F'] - NMs['F']/2) < 1e-7 and abs(FMp['F'] - FMs['F']/2) < 1e-7
assert AF['F']/2 < NMp['F'] - 1e-3 and AF['F']/2 < FMp['F'] - 1e-4
stag = nonperiodic(AF['nG'][0] - AF['nG'][1], N2); assert stag > 1e-4
gap2, d2 = band_fill(NMp, NMs, 1)
assert gap2 > 0 and min(g_ for g_, d_ in fills) < -1e-3
print(f'Model II: cell 7x8x8 bohr, Z=1, sigma 0.6 bohr, kT {kT2} Ha, grid {N2}, s {s2.tolist()}')
print('plane waves per k', [len(g) for g in NMp['idx']], 'supercell', len(NMs['idx'][0]), 'meshes', M2, MS2)
print(f"F nonmagnetic: grid {NMp['F']:.7f}, supercell/2 {NMs['F']/2:.7f} Ha")
print(f"F ferromagnetic: grid {FMp['F']:.7f}, supercell/2 {FMs['F']/2:.7f} Ha")
print(f"F antiferromagnetic supercell/2 {AF['F']/2:.7f} Ha")
for nm, ref in [('NM', NMp), ('FM', FMp)]:
    d_ = AF['F']/2 - ref['F']; print(f'AFM - {nm} per cell {d_:.6f} Ha = {d_*HA_EV:.4f} eV')
print(f"AFM int|m| per cell {np.abs(AF['n'][0]-AF['n'][1]).mean()*NMp['vol']:.4f} electrons, max nonperiodic m(Q) {stag:.2e} 1/bohr^3")
print(f'NM, 1 band per k: gap on grid {gap2:.5f} Ha, band sum difference {d2:.1e} Ha')
n_, fl = NMp['n'][0], (-np.arange(12)) % 12
dmy, dmx = np.abs(n_ - n_[:, fl]).max(), np.abs(n_ - n_[fl]).max()
assert dmy > 1e-7 and dmx < 1e-9
print(f'NM density minus mirror image: y (grid not invariant) {dmy:.2e}, x (invariant) {dmx:.1e} 1/bohr^3')
s3 = np.array([.5, .25, .25])
Dp = ks(c, ion, grid(N2, s3), M2, kT2, g1[None], 1e-9)
Ds = ks(C, cion, [s3], MS2, kT2, np.tile(Dp['n'], (1,)+N2), np.inf)   # one diagonalisation
split = Ds['eig'][0][1] - Ds['eig'][0][0]
assert split < 1e-8 and np.abs(Ds['n'] - np.tile(Dp['n'], (1,)+N2)).max() < 1e-7
V = Ds['vec'][0][:, :2]; Pi = V @ V.conj().T; par = Ds['idx'][0][:, 0] % 2
cols = [Pi[:, np.argmax(np.diag(Pi).real*(par == p_))] for p_ in (0, 1)]
mix = sum(v/np.linalg.norm(v) for v in cols)/np.sqrt(2)
mG = np.zeros(int(np.prod(MS2)), complex)
np.add.at(mG, Ds['dif'][0].ravel(), 2*np.outer(mix, mix.conj()).ravel()/Ds['vol'])
amp, amp0 = nonperiodic(mG.reshape(MS2), N2), nonperiodic(Ds['nG'][0], N2)
assert amp > 1e-4 and amp0 < 1e-8
print(f"s {s3.tolist()}: folded pair split {split:.1e} Ha, f = {Ds['f'][0][0]:.5f}, {Ds['f'][0][1]:.5f}")
print(f'max nonperiodic n(Q): Fermi filling {amp0:.1e}, one mixture doubly filled {amp:.2e} 1/bohr^3')
print('tests ok')
```

It prints:

```
Model I: a1,a2,a3 = [[4.6, 0.0, 0.0], [0.8, 4.4, 0.0], [0.5, 0.6, 5.0]] bohr
ions Z=2 at (.1,.2,.15), Z=1 at (.6,.55,.7); sigma 0.8 bohr; D 0.6 Ha, rp 0.7 bohr on Z=2
Ecut 2.5 Ha, kT 0.02 Ha, grid (3, 2, 2), s [0.3, 0.5, 0.15], meshes (10, 10, 10) (30, 20, 20)
volumes 101.20 and 1214.40 bohr^3; K = [0.13659, 0.33216, 0.04073] 1/bohr
plane waves per k: [19, 20, 22, 20, 16, 20, 19, 21, 20, 21, 17, 17] sum 232 supercell 232
SCF iterations grid 11, supercell 20
max nonperiodic n(Q): start 4.45e-03, converged 2.9e-13 1/bohr^3
H: block difference 4.4e-12, off-block 3.6e-12, eigenvalues 5.2e-12 Ha
mu grid 0.129427890, supercell 0.129427890 Ha; max density diff 3.3e-12 1/bohr^3
lowest 4 levels (Ha): [-0.210488, -0.188889, -0.171546, -0.144203]
kinetic   grid 0.838502771  supercell 10.06203325  /12 0.838502771 Ha
nonlocal  grid 0.147901431  supercell 1.77481717  /12 0.147901431 Ha
local     grid 0.008368834  supercell 0.10042601  /12 0.008368834 Ha
Hartree   grid 0.004121349  supercell 0.04945619  /12 0.004121349 Ha
xc        grid -0.822704705  supercell -9.87245646  /12 -0.822704705 Ha
ion-ion   grid -1.488709522  supercell -17.86451426  /12 -1.488709522 Ha
-TS       grid -0.013358457  supercell -0.16030148  /12 -0.013358457 Ha
F grid -1.325878299, supercell -15.91053959, /12 -1.325878299 Ha = -36.078987 eV
Fock erfc(omega 0.3/bohr): grid -0.31600570, supercell/12 -0.31600570 Ha
Fock bare, q=0 dropped: grid -0.36929824, supercell/12 -0.36929824 Ha
F grid with shift s+(1,0,-1): -1.325878299 Ha
F grid with shift -s: -1.325878299 Ha
F grid shifted by s in units of b: -1.291098397 Ha, minus supercell/12 0.034780 Ha
Exc per cell, mesh 4,4,4: -0.82266500; 12,8,8: -0.82266500; 11,7,7: -0.82270473 Ha
1 bands per k: gap on grid -0.08846 Ha, band sum minus global filling 0.114201 Ha
2 bands per k: gap on grid -0.11026 Ha, band sum minus global filling 0.178095 Ha
3 bands per k: gap on grid -0.14665 Ha, band sum minus global filling 0.276068 Ha
4 bands per k: gap on grid -0.16930 Ha, band sum minus global filling 0.392925 Ha
Model II: cell 7x8x8 bohr, Z=1, sigma 0.6 bohr, kT 0.005 Ha, grid (2, 1, 1), s [0.0, 0.25, 0.25]
plane waves per k [84, 82] supercell 166 meshes (12, 12, 12) (24, 12, 12)
F nonmagnetic: grid -0.3402434, supercell/2 -0.3402434 Ha
F ferromagnetic: grid -0.3383297, supercell/2 -0.3383297 Ha
F antiferromagnetic supercell/2 -0.3439960 Ha
AFM - NM per cell -0.003753 Ha = -0.1021 eV
AFM - FM per cell -0.005666 Ha = -0.1542 eV
AFM int|m| per cell 0.7900 electrons, max nonperiodic m(Q) 1.52e-03 1/bohr^3
NM, 1 band per k: gap on grid 0.14014 Ha, band sum difference 9.0e-14 Ha
NM density minus mirror image: y (grid not invariant) 2.37e-04, x (invariant) 1.2e-17 1/bohr^3
s [0.5, 0.25, 0.25]: folded pair split 2.5e-16 Ha, f = 0.50000, 0.50000
max nonperiodic n(Q): Fermi filling 4.7e-19, one mixture doubly filled 1.73e-03 1/bohr^3
tests ok
```
